# Mean Residence Time of Gas Molecules in an Inert Cavity: a program that tests the result

```python
"""
Result under test: molecules entering an inert cavity from equilibrium gas stay
for a mean time 4 V / (A vbar), whatever the shape of the cavity.
V: cavity volume; A: mouth area; S: wall area; vbar: mean speed in the bulk gas.
Walls reflect at once with the cosine law. Ray tracing uses only local rules;
its means are compared with the formulas. Simulation units: hole radius = 1,
k_B T / m = 1. The example is ammonia in a saturated AlN-coated blind hole.
Statistical tests allow 4.5 standard errors of the simulated mean.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20417)
VBAR = np.sqrt(8 / np.pi)


def unit_vectors(count):
    vectors = rng.normal(size=(count, 3))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def cosine_directions(normals):
    """A unit normal plus a random unit vector points along the cosine law."""
    vectors = normals + unit_vectors(len(normals))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def flux_speeds(count, heat=1.0):
    """Speeds of molecules crossing a surface: density v^3 exp(-v^2/(2 heat))."""
    return np.sqrt(2 * heat * rng.gamma(2.0, size=count))


def trace(radii, edges, count, filled=False, wall_heat=1.0, free_path=np.inf):
    """Follow molecules in a stack of coaxial cylinders with its mouth at z = 0.

    filled=True starts from gas filling a single cylinder uniformly.
    free_path is the mean distance between isotropic, speed-keeping scatterings.
    Returns time, path, wall hits and path before the first wall hit.
    """
    radii, edges = np.array(radii, float), np.array(edges, float)
    padded = np.append(radii, 0.0)   # beyond the last cylinder all is wall
    angle = 2 * np.pi * rng.random(count)
    radius = radii[0] * np.sqrt(rng.random(count))
    pos = np.column_stack((radius * np.cos(angle), radius * np.sin(angle),
                           np.zeros(count)))
    if filled:
        assert len(radii) == 1
        pos[:, 2] = edges[1] * rng.random(count)
        direction = unit_vectors(count)
        speed = np.sqrt(2 * rng.gamma(1.5, size=count))
    else:
        direction = cosine_directions(np.tile([0.0, 0.0, 1.0], (count, 1)))
        speed = flux_speeds(count)
    part = np.zeros(count, int)
    alive = np.arange(count)
    time, path, hits, first = (np.zeros(count) for _ in range(4))
    while alive.size:
        dx, dy, dz = direction.T
        across = np.maximum(dx**2 + dy**2, 1e-30)
        outward = pos[:, 0] * dx + pos[:, 1] * dy
        room = np.maximum(radii[part]**2 - pos[:, 0]**2 - pos[:, 1]**2, 0)
        to_side = (-outward + np.sqrt(outward**2 + across * room)) / across
        down = dz > 0
        plane_z = edges[np.where(down, part + 1, part)]
        to_plane = (plane_z - pos[:, 2]) / dz
        flight = np.minimum(to_side, to_plane)
        scattered = np.zeros(alive.size, bool)
        if np.isfinite(free_path):
            gap = rng.exponential(free_path, alive.size)
            scattered = gap < flight
            flight = np.minimum(gap, flight)
        pos = pos + flight[:, None] * direction
        time[alive] += flight / speed
        path[alive] += flight
        first[alive] += np.where(hits[alive] == 0, flight, 0)

        at_plane = ~scattered & (to_plane <= to_side)
        at_side = ~scattered & ~at_plane
        pos[at_plane, 2] = plane_z[at_plane]
        neighbour = np.where(down, part + 1, part - 1)
        leaves = at_plane & (neighbour < 0)
        r_squared = pos[:, 0]**2 + pos[:, 1]**2
        passes = at_plane & ~leaves & (r_squared < padded[neighbour]**2)
        part = np.where(passes, neighbour, part)
        at_wall = at_side | (at_plane & ~leaves & ~passes)
        hits[alive] += at_wall

        normals = np.zeros_like(pos)
        normals[at_side, :2] = (-pos[at_side, :2]
                                / np.sqrt(r_squared[at_side])[:, None])
        normals[at_plane, 2] = np.where(down[at_plane], -1.0, 1.0)
        direction = direction.copy()
        direction[at_wall] = cosine_directions(normals[at_wall])
        direction[scattered] = unit_vectors(int(scattered.sum()))
        speed[at_wall] = flux_speeds(int(at_wall.sum()), wall_heat)
        stay = ~leaves
        pos, direction, speed = pos[stay], direction[stay], speed[stay]
        part, alive = part[stay], alive[stay]
    return time, path, hits, first


def check_mean(values, expected):
    mean = values.mean()
    error = values.std(ddof=1) / np.sqrt(len(values))
    assert error < 0.03 * expected, (error, expected)
    assert abs(mean - expected) < 4.5 * error, (mean, error, expected)
    return mean, error


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_pair(label, result, expected):
    print(f"{label}: {result[0]:.3f} +- {result[1]:.3f}, formula {expected:.3f}")


# Averages over the Maxwell distribution by direct quadrature.
def maxwell(v):
    return np.sqrt(2 / np.pi) * v**2 * np.exp(-v**2 / 2)


mean_speed = quad(lambda v: v * maxwell(v), 0, np.inf)[0]
mean_square = quad(lambda v: v**2 * maxwell(v), 0, np.inf)[0]
angular = quad(lambda t: 0.5 * np.sin(t) * np.cos(t), 0, np.pi / 2)[0]
flux_per_density = angular * mean_speed
# The one-sided flux is checked against the one-dimensional normal velocity.
normal_flux = quad(lambda w: w * np.exp(-w**2 / 2) / np.sqrt(2 * np.pi),
                   0, np.inf)[0]
assert abs(mean_speed - VBAR) < 1e-8
assert abs(flux_per_density - normal_flux) < 1e-8
assert abs(normal_flux - VBAR / 4) < 1e-8
entrant_ratio = mean_square / mean_speed / VBAR
assert abs(entrant_ratio - 3 * np.pi / 8) < 1e-8
entrants = flux_speeds(200000)
check_mean(1 / entrants, 1 / VBAR)
check_mean(entrants, 3 * np.pi / 8 * VBAR)

print("TESTS (hole or neck radius = 1, k_B T/m = 1)")
show("one-sided flux / (density x mean speed)", normal_flux / mean_speed)
show("mean speed of entrants / bulk mean speed", entrant_ratio)

# Bottle: narrow neck above a wide chamber, a shape that is not convex.
neck, chamber, neck_end, bottom = 1.0, 3.0, 2.0, 5.0
volume = np.pi * (neck**2 * neck_end + chamber**2 * (bottom - neck_end))
mouth = np.pi * neck**2
wall = (2 * np.pi * neck * neck_end + np.pi * (chamber**2 - neck**2)
        + 2 * np.pi * chamber * (bottom - neck_end) + np.pi * chamber**2)
time, path, hits, first = trace([neck, chamber], [0, neck_end, bottom], 30000)
expected = 4 * volume / (mouth * VBAR)
show_pair("bottle, mean time", check_mean(time, expected), expected)
show_pair("bottle, mean path", check_mean(path, 4 * volume / mouth),
          4 * volume / mouth)
show_pair("bottle, wall hits", check_mean(hits, wall / mouth), wall / mouth)

# Sphere of radius 1 whose mouth is a spherical cap.
cap_height, count = 0.2, 30000
height = 1 - cap_height * rng.random(count)
angle = 2 * np.pi * rng.random(count)
ring = np.sqrt(1 - height**2)
place = np.column_stack((ring * np.cos(angle), ring * np.sin(angle), height))
sphere_path, alive, first_chord = np.zeros(count), np.arange(count), None
while alive.size:
    ray = cosine_directions(-place)
    chord = -2 * np.sum(place * ray, axis=1)
    place = place + chord[:, None] * ray
    place /= np.linalg.norm(place, axis=1)[:, None]
    sphere_path[alive] += chord
    if first_chord is None:
        first_chord = chord.copy()
        check_mean((place[:, 2] > 1 - cap_height).astype(float), cap_height / 2)
        check_mean((place[:, 2] < -0.5).astype(float), 0.25)
    stay = place[:, 2] <= 1 - cap_height
    place, alive = place[stay], alive[stay]
expected = 4 * (4 * np.pi / 3) / (2 * np.pi * cap_height)
show_pair("sphere, mean chord", check_mean(first_chord, 4 / 3), 4 / 3)
show_pair("sphere with cap mouth, mean path",
          check_mean(sphere_path, expected), expected)

# Short straight hole: purge law, hot walls and scattering in the gas.
short = 6.0
short_mean = 4 * short / VBAR
time, path, hits, first = trace([1], [0, short], 40000)
check_mean(time, short_mean)
filled_time = trace([1], [0, short], 40000, filled=True)[0]
for multiple in (0.5, 1.0, 3.0):
    limit = multiple * short_mean
    left = (filled_time > limit).astype(float)
    clipped = np.minimum(time, limit) / short_mean
    predicted = 1 - clipped.mean()
    error = np.sqrt(left.var() / len(left) + clipped.var() / len(clipped))
    assert abs(left.mean() - predicted) < 4.5 * error
    print(f"short hole, gas left at {multiple} mean times: "
          f"{left.mean():.3f}, purge law {predicted:.3f}")

wall_heat = 2.0
time, path, hits, first = trace([1], [0, short], 40000, wall_heat=wall_heat)
hot_vbar = VBAR * np.sqrt(wall_heat)
corrected = time - first * (1 / VBAR - 1 / hot_vbar)
check_mean(corrected, 4 * short / hot_vbar)
hot_formula = (first.mean() / VBAR + (4 * short - first.mean()) / hot_vbar)
print(f"short hole, walls at 2T, mean time: {time.mean():.3f}, "
      f"formula {hot_formula:.3f}")

time, path, hits, first = trace([1], [0, short], 40000, free_path=2.0)
show_pair("short hole with gas scattering, mean time",
          check_mean(time, short_mean), short_mean)
check_mean(path, 4 * short)
check_mean(hits, 2 * short + 1)

# Worked example. All inputs are rough typical values except the molar mass.
diameter_nm, depth_nm = 100.0, 2000.0
temperature, pressure_torr = 600.0, 0.5
mass_u, molecule_nm = 17.031, 0.4
radius = diameter_nm * 1e-9 / 2
depth = depth_nm * 1e-9
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
pressure = pressure_torr * const.torr
speed = np.sqrt(8 * thermal / (np.pi * mass))
mouth = np.pi * radius**2
volume = mouth * depth
wall = 2 * np.pi * radius * depth + mouth
residence = 4 * volume / (mouth * speed)
density = pressure / thermal
entry_rate = density * speed / 4 * mouth

time, path, hits, first = trace([1], [0, depth / radius], 30000)
to_seconds = radius / np.sqrt(thermal / mass)
seconds = time * to_seconds
simulated = check_mean(seconds, residence)
simulated_hits = check_mean(hits, wall / mouth)
check_mean(path * radius, 4 * volume / mouth)
check_mean(path / flux_speeds(len(path)) * to_seconds, residence)

print("EXAMPLE: ammonia in a saturated AlN-coated blind hole")
show("hole diameter", diameter_nm, "nm")
show("hole depth", depth_nm, "nm")
show("temperature", temperature, "K")
show("pressure", pressure_torr, "Torr")
show("molecular mass", mass_u, "u", 5)
show("thermal energy k_B T", thermal / const.e, "eV")
show("mean speed", speed, "m/s")
show("mean path per visit 4V/A", 4 * volume / mouth * 1e9, "nm")
show("mean residence time, formula", residence * 1e9, "ns")
atomic_time = const.physical_constants["atomic unit of time"][0]
show("same in atomic units of time", residence / atomic_time)
print(f"mean residence time, traced: {simulated[0]*1e9:.2f} "
      f"+- {simulated[1]*1e9:.2f} ns")
show("wall hits per visit, S/A", wall / mouth)
print(f"wall hits, traced: {simulated_hits[0]:.1f} +- {simulated_hits[1]:.1f}")
show("median residence time, traced", np.median(seconds) * 1e9, "ns", 2)
show("share of visits longer than the mean", np.mean(seconds > residence),
     "", 2)
show("molecules entering per ns", entry_rate * 1e-9, "", 3)
show("mean number inside", density * volume, "", 3)
for multiple in (1, 5, 10):
    clipped = np.minimum(seconds, multiple * residence) / residence
    error = clipped.std(ddof=1) / np.sqrt(len(clipped))
    print(f"gas left after purge of {multiple} mean times: "
          f"{1 - clipped.mean():.2f} +- {error:.2f}")

print("NEGLECTED EFFECTS (rough inputs)")
free_path = thermal / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2 * pressure)
show("collision diameter taken", molecule_nm, "nm")
show("mean free path in the gas", free_path * 1e9, "nm", 2)
show("gas collisions per visit", 4 * volume / mouth / free_path, "", 2)
attempt_time = 1e-13
show("shortest wall rest taken", attempt_time * 1e9, "ns")
for binding in (0.2, 0.3, 0.4):
    rest = attempt_time * np.exp(binding * const.e / thermal)
    show(f"total rest per visit, binding {binding} eV",
         wall / mouth * rest * 1e9, "ns", 2)
equal_binding = thermal / const.e * np.log(
    residence / (attempt_time * wall / mouth))
show("binding at which rest equals flight", equal_binding, "eV", 2)
sticking = 1e-3
show("sticking probability per hit taken", sticking)
show("share of entrants then lost", np.mean(1 - (1 - sticking)**hits), "", 2)
extra_kelvin = 10.0
wall_speed = speed * np.sqrt(1 + extra_kelvin / temperature)
first_flight = first.mean() * radius
warmer = (first_flight / speed
          + (4 * volume / mouth - first_flight) / wall_speed)
show("mean first flight, traced", first_flight * 1e9, "nm", 3)
show(f"change of mean time, wall {extra_kelvin:.0f} K hotter",
     100 * (warmer / residence - 1), "%", 2)
print("verified")
```

Running it gives:

```
TESTS (hole or neck radius = 1, k_B T/m = 1)
one-sided flux / (density x mean speed): 0.25
mean speed of entrants / bulk mean speed: 1.178
bottle, mean time: 72.690 +- 0.680, formula 72.692
bottle, mean path: 116.043 +- 1.083, formula 116.000
bottle, wall hits: 39.039 +- 0.360, formula 39.000
sphere, mean chord: 1.332 +- 0.003, formula 1.333
sphere with cap mouth, mean path: 13.352 +- 0.073, formula 13.333
short hole, gas left at 0.5 mean times: 0.676, purge law 0.678
short hole, gas left at 1.0 mean times: 0.486, purge law 0.487
short hole, gas left at 3.0 mean times: 0.131, purge law 0.130
short hole, walls at 2T, mean time: 11.041, formula 10.918
short hole with gas scattering, mean time: 15.280 +- 0.135, formula 15.040
EXAMPLE: ammonia in a saturated AlN-coated blind hole
hole diameter: 100 nm
hole depth: 2000 nm
temperature: 600 K
pressure: 0.5 Torr
molecular mass: 17.031 u
thermal energy k_B T: 0.0517 eV
mean speed: 863.7 m/s
mean path per visit 4V/A: 8000 nm
mean residence time, formula: 9.263 ns
same in atomic units of time: 3.829e+08
mean residence time, traced: 9.19 +- 0.17 ns
wall hits per visit, S/A: 81
wall hits, traced: 80.4 +- 1.5
median residence time, traced: 0.56 ns
share of visits longer than the mean: 0.14
molecules entering per ns: 13.6
mean number inside: 126
gas left after purge of 1 mean times: 0.75 +- 0.00
gas left after purge of 5 mean times: 0.41 +- 0.01
gas left after purge of 10 mean times: 0.20 +- 0.01
NEGLECTED EFFECTS (rough inputs)
collision diameter taken: 0.4 nm
mean free path in the gas: 1.7e+05 nm
gas collisions per visit: 0.046
shortest wall rest taken: 0.0001 ns
total rest per visit, binding 0.2 eV: 0.39 ns
total rest per visit, binding 0.3 eV: 2.7 ns
total rest per visit, binding 0.4 eV: 19 ns
binding at which rest equals flight: 0.36 eV
sticking probability per hit taken: 0.001
share of entrants then lost: 0.056
mean first flight, traced: 82.6 nm
change of mean time, wall 10 K hotter: -0.81 %
verified
```
